# Why Detaching a Kink Atom Costs the Bulk Cohesive Energy: a program that tests the result

```python
"""
Result under test: in a simple-cubic crystal with energy -phi per nearest-
neighbour bond, removing an atom with n neighbours changes the number of
exposed faces by 2n-6 and costs n*phi. For a kink atom (n=3) the surface
energy is unchanged and the cost is the bulk cohesive energy per atom, 3*phi.

phi      bond energy (eV)            a    lattice spacing (nm)
occ      3D array, 1 = atom, 0 = empty; arrays wrap around at their borders,
         so a finite crystal needs an empty margin and a full array is bulk
faces    number of occupied-empty nearest-neighbour pairs
"""
import itertools
import numpy as np
from scipy import constants as const

phi = 0.65
a = 0.30
temperature = 550.0
attempt_rate = 1.0e13
second_ratio = 0.1
kT = const.k * temperature / const.e
rng = np.random.default_rng(12345)

offsets = list(itertools.product((-1, 0, 1), repeat=3))
first_shell = [v for v in offsets if sum(map(abs, v)) == 1]
second_shell = [v for v in offsets if sum(map(abs, v)) == 2]


def bonds(occ):
    return sum(int(np.sum(occ * np.roll(occ, 1, ax))) for ax in range(3))


def faces(occ):
    return sum(int(np.sum(occ != np.roll(occ, 1, ax))) for ax in range(3))


def energy(occ):
    return -phi * bonds(occ)


def neighbours(occ, shell):
    return sum(np.roll(occ, v, (0, 1, 2)) for v in shell)


def energy_second(occ):
    """Pair energy with additional second-neighbour bonds."""
    n2 = neighbours(occ, second_shell)
    return energy(occ) - 0.5 * second_ratio * phi * np.sum(occ * n2)


def energy_many_body(occ):
    """Square-root bonding, scaled to the same bulk cohesive energy."""
    n1 = neighbours(occ, first_shell)
    return -3 * phi * np.sum(occ * np.sqrt(n1 / 6.0))


def without(occ, site):
    new = occ.copy()
    assert new[site] == 1
    new[site] = 0
    return new


def environment_histogram(occ):
    """Count atoms by (first, second) neighbour numbers, coded 100*n1+n2."""
    code = 100 * neighbours(occ, first_shell) + neighbours(occ, second_shell)
    return np.bincount(code[occ == 1], minlength=700)


# Bulk cohesive energy and cleavage energy from total energies
bulk = np.ones((8, 8, 8), dtype=int)
cohesive = -energy(bulk) / bulk.size
slab = np.zeros((8, 8, 10), dtype=int)
slab[:, :, 2:8] = 1
face_energy = (energy(slab) + cohesive * slab.sum()) / (2 * 64)
assert abs(cohesive - 3 * phi) < 1e-12
assert abs(face_energy - phi / 2) < 1e-12

# Arbitrary clusters with voids: energy split and every single removal
removals_tested = 0
for _ in range(5):
    cluster = np.zeros((8, 8, 8), dtype=int)
    cluster[1:7, 1:7, 1:7] = rng.random((6, 6, 6)) < 0.6
    split = -cohesive * cluster.sum() + face_energy * faces(cluster)
    assert abs(energy(cluster) - split) < 1e-9
    n_map = neighbours(cluster, first_shell)
    for site in map(tuple, np.argwhere(cluster)):
        smaller = without(cluster, site)
        n = n_map[site]
        assert faces(smaller) - faces(cluster) == 2 * n - 6
        assert abs(energy(smaller) - energy(cluster) - n * phi) < 1e-9
        removals_tested += 1

# Stepped crystal with one kink and one adatom, inside an empty margin
m = 3
crystal = np.zeros((18, 18, 12), dtype=int)
crystal[m:m + 12, m:m + 12, m:m + 4] = 1
crystal[m:m + 12, m:m + 6, m + 4] = 1
crystal[m:m + 6, m + 6, m + 4] = 1
crystal[m + 3, m + 2, m + 5] = 1
sites = {
    "adatom": (m + 3, m + 2, m + 5),
    "kink": (m + 5, m + 6, m + 4),
    "step edge": (m + 9, m + 5, m + 4),
    "terrace": (m + 5, m + 9, m + 3),
    "corner": (m, m, m),
}
expected_n = {"adatom": 1, "kink": 3, "step edge": 4, "terrace": 5,
              "corner": 3}
table = {}
for name, site in sites.items():
    left = without(crystal, site)
    n = int(neighbours(crystal, first_shell)[site])
    d_faces = faces(left) - faces(crystal)
    costs = [f(left) - f(crystal)
             for f in (energy, energy_second, energy_many_body)]
    assert n == expected_n[name]
    table[name] = (n, d_faces, *costs)
assert table["kink"][1] == 0
assert abs(table["kink"][2] - cohesive) < 1e-9

# Counting the detached atom as a one-atom crystal
detached = without(crystal, sites["kink"])
detached[1, 1, 1] = 1
extra_faces = faces(detached) - faces(crystal)
assert extra_faces == 6
assert abs(energy(detached) - energy(crystal) - 6 * face_energy) < 1e-9

# Moving the kink atom onto the lower terrace as an isolated adatom
moved = without(crystal, sites["kink"])
moved[m + 9, m + 9, m + 4] = 1
kink_to_terrace = energy(moved) - energy(crystal)
assert abs(kink_to_terrace - 2 * phi) < 1e-9

# Net change in atomic surroundings: kink loses one bulk atom, corner does not
before = environment_histogram(crystal)
change_kink = environment_histogram(without(crystal, sites["kink"])) - before
change_corner = (environment_histogram(without(crystal, sites["corner"]))
                 - before)
assert change_kink[612] == -1 and np.count_nonzero(change_kink) == 1
assert np.count_nonzero(change_corner) > 1

# With the two other bonding laws the kink equality holds, the corner's fails
cohesive_second = -energy_second(bulk) / bulk.size
cohesive_many = -energy_many_body(bulk) / bulk.size
assert abs(table["kink"][3] - cohesive_second) < 1e-9
assert abs(table["kink"][4] - cohesive_many) < 1e-9
assert abs(table["corner"][3] - cohesive_second) > 0.01
assert abs(table["corner"][4] - cohesive_many) > 0.01

# Row-by-row dismantling of a cube
L = 20
cube = np.zeros((L + 2,) * 3, dtype=int)
cube[1:-1, 1:-1, 1:-1] = 1
cube_energy = energy(cube)
cube_surface = face_energy * faces(cube)
cut_bonds = []
for z in range(L, 0, -1):
    for y in range(L, 0, -1):
        for x in range(L, 0, -1):
            cut_bonds.append(sum(int(cube[x + i, y + j, z + k])
                                 for i, j, k in first_shell))
            cube[x, y, z] = 0
cut_bonds = np.array(cut_bonds)
mean_work = phi * cut_bonds.mean()
three_bond_share = np.mean(cut_bonds == 3)
assert abs(phi * cut_bonds.sum() + cube_energy) < 1e-6
assert abs(mean_work - 3 * phi * (1 - 1 / L)) < 1e-9
assert abs(cohesive * L**3 - phi * cut_bonds.sum() - cube_surface) < 1e-6
assert three_bond_share > 0.8


def monte_carlo_growth(bond_number, burn_in, steps, copies=2000, side=6):
    """Independent periodic surfaces of columns without overhangs, phi/kT=1.
    Attachment rate exp(-bond_number), detachment rate exp(-n), in units of
    the attempt rate. Returns net growth per attached atom, its standard
    error over the copies, and the mean number of attachments per copy."""
    height = np.zeros((copies, side, side), dtype=int)
    copy = np.arange(copies)
    attach_rate = np.exp(-bond_number)
    total = attach_rate + np.exp(-1.0)
    p_attach = attach_rate / total
    p_detach = np.exp(-np.arange(6.0)) / total
    gained = np.zeros(copies)
    attached = np.zeros(copies)
    for step in range(burn_in + steps):
        x, y = rng.integers(0, side, size=(2, copies))
        u = rng.random(copies)
        h = height[copy, x, y]
        n = (1 + (height[copy, (x + 1) % side, y] >= h)
             + (height[copy, x - 1, y] >= h)
             + (height[copy, x, (y + 1) % side] >= h)
             + (height[copy, x, y - 1] >= h))
        up = u < p_attach
        down = (~up) & (u < p_attach + p_detach[n])
        delta = up.astype(int) - down.astype(int)
        height[copy, x, y] = h + delta
        if step >= burn_in:
            gained += delta
            attached += up
    scale = attached.mean()
    error = gained.std(ddof=1) / np.sqrt(copies) / scale
    return gained.mean() / scale, error, scale


growth = {3.0: monte_carlo_growth(3.0, 3000, 6000),
          2.5: monte_carlo_growth(2.5, 1000, 2000),
          3.5: monte_carlo_growth(3.5, 1000, 2000)}
# Four standard errors allow for statistical scatter of the simulation
assert abs(growth[3.0][0]) < 4 * growth[3.0][1]
assert growth[2.5][0] > 10 * growth[2.5][1]
assert growth[3.5][0] < -10 * growth[3.5][1]

# Rates of the worked example
rates = {name: attempt_rate * np.exp(-row[2] / kT)
         for name, row in table.items()}
coverage = np.exp(-kink_to_terrace / kT)
via_adatoms = coverage * rates["adatom"]
assert abs(via_adatoms / rates["kink"] - 1) < 1e-8
gamma = face_energy / a**2
gamma_si = face_energy * const.e / (a * 1e-9)**2

print(f"bond energy phi = {phi:.2f} eV")
print(f"lattice spacing a = {a:.2f} nm")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"attempt rate = {attempt_rate:.1e} 1/s")
print(f"phi/kT in the example = {phi / kT:.2f}")
print(f"bulk cohesive energy = {cohesive:.3f} eV per atom")
print(f"energy per exposed face = {face_energy:.3f} eV")
print(f"surface energy = {gamma:.3f} eV/nm2 = {gamma_si:.3f} J/m2")
print(f"single removals tested in random clusters = {removals_tested}")
print("site: neighbours, change in faces, surface change eV, cost eV")
for name, row in table.items():
    print(f"  {name}: {row[0]}, {row[1]:+d}, "
          f"{face_energy * row[1]:+.3f}, {row[2]:.3f}")
print(f"extra faces if detached atom is counted = {extra_faces}")
print(f"kink to terrace adatom = {kink_to_terrace:.3f} eV")
print("detachment rates, 1/s")
for name in ("adatom", "kink", "step edge", "terrace"):
    print(f"  {name}: {rates[name]:.3e}")
print(f"equilibrium adatom coverage = {coverage:.3e}")
print(f"coverage x adatom rate = {via_adatoms:.3e} 1/s")
print(f"equilibrium deposition = {rates['kink'] * 3600:.4f} layers/h"
      f" = {rates['kink'] * 3600 * a:.4f} nm/h")
print(f"environment classes changed: kink {np.count_nonzero(change_kink)},"
      f" corner {np.count_nonzero(change_corner)}")
print(f"second-neighbour bond = {second_ratio * phi:.3f} eV")
print(f"  cohesive energy = {cohesive_second:.3f} eV")
print(f"  kink cost = {table['kink'][3]:.3f} eV")
print(f"  corner cost = {table['corner'][3]:.3f} eV")
print(f"many-body bonding: cohesive energy = {cohesive_many:.3f} eV")
for name in ("kink", "corner", "adatom", "step edge", "terrace"):
    print(f"  {name} cost = {table[name][4]:.3f} eV")
print(f"thermal energy correction -3kT/2 = {-1.5 * kT:.3f} eV"
      f" ({100 * 1.5 * kT / cohesive:.1f} % of cohesion)")
print(f"cube: L = {L} atoms, side = {L * a:.1f} nm")
print(f"  share of three-bond removals = {three_bond_share:.4f}")
print(f"  mean removal cost = {mean_work:.4f} eV")
print(f"  initial surface energy = {cube_surface:.1f} eV")
print("Monte Carlo at phi/kT = 1: net growth per attached atom")
for number in (2.5, 3.0, 3.5):
    g, err, count = growth[number]
    print(f"  attachment exp(-{number:.1f}): {g:+.4f} +- {err:.4f}"
          f" ({count:.0f} attachments/copy)")
print("checks complete")
```

Running it gives:

```
bond energy phi = 0.65 eV
lattice spacing a = 0.30 nm
temperature = 550 K, kT = 0.04740 eV
attempt rate = 1.0e+13 1/s
phi/kT in the example = 13.71
bulk cohesive energy = 1.950 eV per atom
energy per exposed face = 0.325 eV
surface energy = 3.611 eV/nm2 = 0.579 J/m2
single removals tested in random clusters = 673
site: neighbours, change in faces, surface change eV, cost eV
  adatom: 1, -4, -1.300, 0.650
  kink: 3, +0, +0.000, 1.950
  step edge: 4, +2, +0.650, 2.600
  terrace: 5, +4, +1.300, 3.250
  corner: 3, +0, +0.000, 1.950
extra faces if detached atom is counted = 6
kink to terrace adatom = 1.300 eV
detachment rates, 1/s
  adatom: 1.106e+07
  kink: 1.354e-05
  step edge: 1.498e-11
  terrace: 1.658e-17
equilibrium adatom coverage = 1.224e-12
coverage x adatom rate = 1.354e-05 1/s
equilibrium deposition = 0.0488 layers/h = 0.0146 nm/h
environment classes changed: kink 1, corner 5
second-neighbour bond = 0.065 eV
  cohesive energy = 2.340 eV
  kink cost = 2.340 eV
  corner cost = 2.145 eV
many-body bonding: cohesive energy = 1.950 eV
  kink cost = 1.950 eV
  corner cost = 2.019 eV
  adatom cost = 0.966 eV
  step edge cost = 2.377 eV
  terrace cost = 2.702 eV
thermal energy correction -3kT/2 = -0.071 eV (3.6 % of cohesion)
cube: L = 20 atoms, side = 6.0 nm
  share of three-bond removals = 0.8574
  mean removal cost = 1.8525 eV
  initial surface energy = 780.0 eV
Monte Carlo at phi/kT = 1: net growth per attached atom
  attachment exp(-2.5): +0.2902 +- 0.0013 (364 attachments/copy)
  attachment exp(-3.0): -0.0011 +- 0.0010 (715 attachments/copy)
  attachment exp(-3.5): -0.3918 +- 0.0024 (151 attachments/copy)
checks complete
```
